\section*{The loading effect: inverse etch rate linear in exposed film area}

\section{The result}

A film is etched by neutral atoms in a well-mixed plasma reactor. If the supply of etchant does not depend on the exposed film area $A$, and if etching and all etchant losses are first order in the etchant density, the steady etch rate $R$ obeys
\begin{equation}
\frac1R=\frac{\nu N L_0}{\varepsilon uF}+\frac{\nu N(\varepsilon+\gamma_f-\gamma_m)}{\varepsilon F}\,A ,
\label{eq:line}
\end{equation}
\begin{equation}
L_0=S+u(\gamma_wA_w+\gamma_mA_T).
\label{eq:L0}
\end{equation}
Here $F$ is the supply in atoms per second, $N$ the atom density of the film, and $\nu$ the number of etchant atoms used per film atom. The pumping speed is $S$, in m$^3$/s. The wafer has area $A_T$, of which $A$ is open film and $A_T-A$ is mask; the other reactor walls have area $A_w$.

An etchant atom that hits the film is used in etching with probability $\varepsilon$ and recombines with probability $\gamma_f$. It recombines on mask and walls with probabilities $\gamma_m$ and $\gamma_w$. The velocity $u$ is one quarter of the mean thermal speed.

The inverse rate rises with $A$ if $\varepsilon+\gamma_f>\gamma_m$, that is, if open film removes more etchant than the mask it replaces. In the comparison between different $A$, the quantities $F$, $S$, $A_T$, the gas temperature and the surface probabilities are held fixed.

\section{From gas density to etch rate}

\subsection*{Flux onto a surface}

Let the etchant atoms have mass $m_a$, density $n$ and a Maxwell distribution at temperature $T$. The number hitting unit area per unit time is
\begin{align}
\Gamma&=n\int_0^\infty v_z\sqrt{\frac{m_a}{2\pi k_BT}}\,e^{-m_av_z^2/2k_BT}\,dv_z\nonumber\\
&=n\sqrt{\frac{m_a}{2\pi k_BT}}\,\frac{k_BT}{m_a}
=n\sqrt{\frac{k_BT}{2\pi m_a}} .
\end{align}
The mean speed follows from the distribution of speeds. With $a=m_a/2k_BT$ and $\int_0^\infty v^3e^{-av^2}dv=1/(2a^2)$,
\begin{equation}
\bar v=4\pi\left(\frac a\pi\right)^{3/2}\frac1{2a^2}=\frac{2}{\sqrt{\pi a}}=\sqrt{\frac{8k_BT}{\pi m_a}} .
\end{equation}
Dividing by four gives $\bar v/4=\sqrt{k_BT/2\pi m_a}$, so
\begin{equation}
\Gamma=un,\qquad u=\bar v/4 .
\end{equation}
This treats the gas at the surface as isotropic, which requires small loss probabilities. The correction is derived below.

\subsection*{Counting film atoms}

Per unit area and time, $\varepsilon un$ etchant atoms are used and $\varepsilon un/\nu$ film atoms leave. In a time $dt$ the surface recedes by $R\,dt$, a layer that holds $NR\,dt$ atoms per unit area. Equating the two counts gives
\begin{equation}
R=\frac{\varepsilon un}{\nu N}.
\label{eq:rate}
\end{equation}

\section{The etchant balance}

The pump removes $Sn$ atoms per second. The walls remove $u\gamma_wA_wn$, the mask $u\gamma_m(A_T-A)n$, and the film $u(\varepsilon+\gamma_f)An$. In a reactor of volume $V$,
\begin{equation}
V\frac{dn}{dt}=F-L(A)\,n ,
\label{eq:balance}
\end{equation}
where
\begin{align}
L(A)&=S+u\gamma_wA_w+u\gamma_m(A_T-A)+u(\varepsilon+\gamma_f)A\nonumber\\
&=L_0+u(\varepsilon+\gamma_f-\gamma_m)A .
\label{eq:L}
\end{align}
The minus sign in front of $\gamma_m$ arises because opening film removes an equal area of mask. For constant $A$ the solution is
\begin{equation}
n(t)=\frac FL+\left[n(0)-\frac FL\right]e^{-Lt/V}.
\end{equation}
After a few times $V/L$ the density is $n=F/L$. If $A$ changes slowly on that scale, the density follows it. Inserting $n=F/L$ into Eq.~\eqref{eq:rate} and inverting,
\begin{equation}
\frac1R=\frac{\nu N}{\varepsilon u}\,\frac{L(A)}{F},
\end{equation}
and Eq.~\eqref{eq:L} turns this into Eq.~\eqref{eq:line}.

\section{Reading the line}

\paragraph{Half-rate area.} If $\varepsilon+\gamma_f>\gamma_m$, the rate falls to half its value at $A\to0$ when $L(A)=2L_0$, hence at
\begin{equation}
A_{1/2}=\frac{L_0}{u(\varepsilon+\gamma_f-\gamma_m)} .
\end{equation}
If $A_{1/2}>A_T$, this point is not reached on the wafer. Strong pumping or strong wall loss makes $L_0$ large and the relative loading weak, at the price of a lower etchant density.

\paragraph{Etching as the sole loss on the wafer.} For $\gamma_f=\gamma_m=0$ the slope is $\nu N/F$, and $\varepsilon$ has dropped out. The etchant used per second is
\begin{equation}
\nu NRA=F\,\frac{u\varepsilon A}{S+u\gamma_wA_w+u\varepsilon A}.
\end{equation}
It tends to $F$ when the film area is large enough for the last term to dominate. The reactor is then limited by supply, and $R$ falls as $1/A$.

\paragraph{Recombination on the wafer.} In general the slope is $\nu N/F$ times $(\varepsilon+\gamma_f-\gamma_m)/\varepsilon$. Even at constant supply, a measured slope therefore gives $F$ only if this factor is known.

\paragraph{Reversed loading.} Let $F$ be constant. If $\gamma_m>\varepsilon+\gamma_f$, opening film lowers the total loss and the rate rises with $A$. If the two sides are equal, the rate does not depend on $A$.

\section{When the feed gas is depleted}

A constant $F$ is an approximation. Let the feed be O$_2$, entering at $Q$ molecules per second, with density $m$ in the reactor. Electrons of density $n_e$ split it with rate coefficient $k_d$, so there are $Dm$ splitting events per second, with $D=k_dn_eV$. Each gives two atoms. If splitting and etching hardly change the molecular density, then $m=Q/S$ and
\begin{equation}
F=\frac{2DQ}{S}.
\label{eq:F}
\end{equation}

To include the depletion, let recombination return O$_2$ to the gas, and let atoms used in etching leave with the product. Atoms and molecules have the same $S$, and $n_e$ is fixed. With $Wn$ the number of atoms recombining per second, $L=S+W+u\varepsilon A$, and the steady balances are
\begin{align}
0&=2Dm-(S+W+u\varepsilon A)\,n ,\label{eq:atoms}\\
0&=Q+\tfrac12Wn-Dm-Sm .\label{eq:molecules}
\end{align}
Adding twice the second equation to the first cancels both $Dm$ and $W$:
\begin{equation}
0=2Q-2Sm-(S+u\varepsilon A)n
\;\Rightarrow\;
m=\frac QS-\frac{(S+u\varepsilon A)n}{2S}.
\end{equation}
The first balance says $Ln=2Dm$. Inserting $m$ and using Eq.~\eqref{eq:F},
\begin{align}
Ln&=F-\frac DS(S+u\varepsilon A)n ,\\
n&=\frac{F}{L(A)+D+(D/S)\,u\varepsilon A}.
\label{eq:depleted}
\end{align}
The denominator is still linear in $A$. Depletion raises the intercept and adds $\nu ND/(SF)$ to the slope, but leaves the line straight. A straight plot of $1/R$ against $A$ is therefore no proof that the supply was constant.

\section{When the reactor is not well mixed}

Let the wafer lie at the bottom of a reactor of height $h$ and floor area $V/h$. Atoms are produced uniformly at $g=F/V$ per unit volume. Pump and wall losses are spread through the volume with rate $\ell=(S+u\gamma_wA_w)/V$, which is itself a simplification. The loss on the wafer,
\begin{equation}
W_s=u\gamma_m(A_T-A)+u(\varepsilon+\gamma_f)A ,
\end{equation}
is averaged over the floor and acts as a surface velocity $k=W_sh/V$. With diffusion coefficient $D_{\rm O}$,
\begin{equation}
D_{\rm O}n''-\ell n+g=0,\quad n'(h)=0,\quad D_{\rm O}n'(0)=k\,n(0).
\end{equation}
Let $\Lambda=\sqrt{D_{\rm O}/\ell}$ and $x=h/\Lambda$. The solution that satisfies the condition at the top is
\begin{equation}
n(z)=\frac g\ell-B\cosh\frac{h-z}{\Lambda}.
\end{equation}
At the wafer, where $n(0)=n_s$, this gives $B=(g/\ell-n_s)/\cosh x$ and $n'(0)=(B/\Lambda)\sinh x$. Since $D_{\rm O}/\Lambda=\ell\Lambda=\ell h/x$, the bottom condition reads
\begin{equation}
\frac{\ell h\tanh x}{x}\left(\frac g\ell-n_s\right)=kn_s .
\end{equation}
Dividing by $n_sh\tanh x/x$ and then multiplying by $V$,
\begin{equation}
\frac F{n_s}=S+u\gamma_wA_w+W_s\,x\coth x .
\label{eq:vertical}
\end{equation}
The well-mixed result returns for $x\to0$, where $x\coth x\to1$. Slow diffusion increases the slope by the factor $x\coth x$, because atoms made far from the wafer can be lost to pump and walls on the way. The dependence on $A$ is again linear, because the wafer loss was averaged over the floor. It stays linear if the open fraction changes uniformly across the wafer, but not if the open region itself grows, for instance as a widening disc.

\section{When the surface saturates}

The straight line generally fails if the etch reaction is not first order. Take
\begin{equation}
R=\frac{\varepsilon un}{\nu N(1+n/n_h)},
\end{equation}
where $n_h$ is the density at which the rate reaches half its ceiling. For $n\gg n_h$ the rate is $\varepsilon un_h/(\nu N)$ and no longer responds to loading. In between, put $y=1/n$. Then
\begin{equation}
\frac1R=\frac{\nu N}{\varepsilon u}\left(y+\frac1{n_h}\right),
\end{equation}
and the balance, divided by $n$, becomes
\begin{equation}
Fy=L_0+A\left[u(\gamma_f-\gamma_m)+\frac{u\varepsilon\,y}{y+1/n_h}\right].
\end{equation}
In the example below $\gamma_f>\gamma_m$, and the density falls as film is opened. Then $y$ and the bracket both grow with $A$. Divided by $F$, the bracket is the slope of the chord of $y(A)$ drawn from $A=0$. This slope grows with $A$, and $1/R$ is linear in $y$, so the curve of $1/R$ lies below the straight line joining its end points.

\section{Example: ruthenium in an oxygen plasma}

\subsection*{Inputs}

Ruthenium is removed by the idealized reaction ${\rm Ru}+4\,{\rm O}\to{\rm RuO_4}$, so $\nu=4$. Lattice lengths set in the model to $a=0.271$~nm and $c=0.428$~nm, close to those of hcp ruthenium, with two atoms in a cell of volume $\sqrt3\,a^2c/2$, give
\begin{equation}
N=\frac{4}{\sqrt3\,a^2c}=7.35\times10^{28}\ {\rm m^{-3}} .
\end{equation}
The remaining inputs are round model values:
\begin{itemize}
\item wafer radius 150~mm, so $A_T=707$~cm$^2$; $A_w=0.50$~m$^2$, about twice the wall area of a plain cylinder with the $V$ and $h$ below, as an allowance for liners and other internal surfaces;
\item $V=0.010$~m$^3$, $h=0.10$~m, $S=0.30$~m$^3$/s;
\item $T=400$~K, which gives $u=181.9$~m/s for O atoms;
\item $n_e=3\times10^{15}$~m$^{-3}$, $k_d=10^{-15}$~m$^3$/s;
\item $\varepsilon=0.02$, $\gamma_f=0.01$, $\gamma_m=\gamma_w=0.002$.
\end{itemize}
The feed of 200~sccm is $Q=8.96\times10^{19}$ molecules/s. The O$_2$ density is $Q/S=2.985\times10^{20}$~m$^{-3}$, or 12.4~mTorr. With $D=0.030$~m$^3$/s,
\begin{equation}
F=2(0.030)(2.985\times10^{20})=1.79\times10^{19}\ {\rm s^{-1}} .
\end{equation}

\subsection*{Rates}

The loss coefficients, in m$^3$/s, are
\begin{align}
L_0&=0.30+181.9\,(0.002)(0.50+0.0707)=0.508,\\
L(A_T)&=0.508+181.9\,(0.028)(0.0707)=0.868 .
\end{align}
For a fully open wafer $n=F/L=2.065\times10^{19}$~m$^{-3}$, and
\begin{equation}
R=\frac{(0.02)(181.9)(2.065\times10^{19})}{4\,(7.35\times10^{28})}
=2.56\times10^{-10}\ {\rm m/s},
\end{equation}
which is 15.3~nm/min. Other open fractions give:
\begin{center}
\begin{tabular}{ccc}
open film & $R$ (nm/min) & $1/R$ (min/nm)\\
0\,\% (limit) & 26.2 & 0.0382\\
25\,\% & 22.3 & 0.0449\\
50\,\% & 19.3 & 0.0517\\
75\,\% & 17.1 & 0.0585\\
100\,\% & 15.3 & 0.0652
\end{tabular}
\end{center}
The slope is $2.30\times10^{10}$~s/m$^3$, or $3.83\times10^{-5}$~min/(nm\,cm$^2$). As a test, Eq.~\eqref{eq:balance} was integrated in time at open fractions of 20, 40, 60, 80 and 100\,\%, and the rates were read from the growing etch depth. Their slope and intercept agree with Eq.~\eqref{eq:line} to one part in $10^4$.

The half-rate area is 997~cm$^2$, more than the wafer offers. On the open wafer 30\,\% of the supplied atoms are used in etching. Setting the slope equal to $\nu N/F$ would ignore the factor $0.028/0.02=1.4$ and give a supply 29\,\% below the true model value.

The relaxation time $V/L$ is 12~ms on the open wafer, far shorter than the minutes needed to etch tens of nanometres. The density therefore follows the area as the film clears. If the uncovered underlayer has the same loss probability as the mask, the last remnants etch 1.7 times as fast as the full film did. Where film remains, an overetch time based on the initial rate then removes more of it than intended.

\subsection*{Size of the neglected effects}

Each effect is evaluated alone. Unless stated otherwise, changes are relative to the fully open rate of Eq.~\eqref{eq:line}.

\paragraph{Feed depletion.} Here $D/S=0.10$ and $u\varepsilon A_T=0.257$~m$^3$/s. The denominator of Eq.~\eqref{eq:depleted} is $0.868+0.030+0.026=0.923$~m$^3$/s, up to rounding. The rate falls by 6\,\% and the slope of the line rises by 7\,\%.

\paragraph{Diffusion.} If the motion of the molecules is neglected, a rough O--O$_2$ cross section of $3\times10^{-19}$~m$^2$ gives a free path $\lambda=11$~mm and $D_{\rm O}=\bar v\lambda/3=2.7$~m$^2$/s. Then $x=0.42$ and $x\coth x=1.06$, and the rate falls by 2.5\,\% if pump and wall losses are spread through the volume, as in Eq.~\eqref{eq:vertical}. With the same losses placed at the top of the reactor, even the sign of this small change is different: the rate rises by 0.9\,\%. If the wafer loss is not averaged over the floor but kept on the wafer, with radial and vertical diffusion together, the fall is 3.4\,\% on average and 5.5\,\% at the wafer centre. Lateral depletion was computed for a wafer whose open half is a central disc, with the density taken as uniform in height. The rate is 18.7~nm/min at the centre and 19.4~nm/min at the edge of the disc. The centre is 3\,\% below the well-mixed rate for the same open area; with the vertical gradient included it is 7\,\% below. For a central disc of growing radius, the mean $1/R$ at half-open area lies almost 2\,\% above the straight line through its end values.

\paragraph{Net absorption.} A surface that absorbs a fraction $\beta$ of the hits makes the gas next to it anisotropic. Let $c$ be the cosine of the angle to the inward surface direction, and take the angular distribution $(1+bc)/2$. In units of $n\bar v$, the incident flux is
\begin{equation}
I=\tfrac12\int_0^1c(1+bc)\,dc=\tfrac14+\tfrac b6 ,
\end{equation}
and the net flux, integrated from $-1$ to $1$, is $b/3=2(I-\tfrac14)$. Setting this equal to $\beta I$ gives $I=\tfrac14/(1-\beta/2)$. For the film $\beta=\varepsilon+\gamma_f=0.03$, and with this approximate angular distribution the hits increase by about 1.5\,\% at given density (a one-speed transport solution with diffuse re-emission gives 1.7\,\%). The losses increase too, so the rate gains only about 0.8\,\%.

\paragraph{Saturation.} For an assumed $n_h=10^{20}$~m$^{-3}$ the rate falls by 13\,\%. The bending is much smaller: at half-open area $1/R$ lies 0.5\,\% below the mean of its two end values. A nearly straight plot thus does not exclude an appreciable saturation.

\paragraph{Product dissociation.} If RuO$_4$ is split with the same $k_d$ and pumped with the same $S$ as O$_2$, a fraction $D/(D+S)=9\,\%$ is split before it leaves. Some of that ruthenium may return to the surfaces.

\subsection*{Beside a real reactor}

Oxygen plasmas do etch ruthenium through volatile RuO$_4$, and pressures of order 10~mTorr are ordinary in plasma etching. The surface probabilities are not measured ruthenium data, and the rates above are not predictions for a given tool. Three assumptions deserve most suspicion.

First, the electron density is low. High-density sources work at $10^{16}$~m$^{-3}$ and above. Only the product $k_dn_e$ enters, and $k_d$ is low as well: common rate fits give several times $10^{-15}$~m$^3$/s at electron temperatures of 3--4~eV. At ten times the present $n_e$, $D=S$, and the denominator of Eq.~\eqref{eq:depleted} becomes $0.868+0.30+0.257=1.42$~m$^3$/s. The open-wafer rate is then 39\,\% below what a constant supply, also ten times larger, would give.

Second, oxygen atoms may recombine on a metal much more readily than assumed. With $\gamma_f=0.1$ the slope would be $0.118/0.028=4.2$ times as large. The same doubt applies to the walls, and there it weakens the loading: with $\gamma_w=0.05$ the ratio of nearly closed to open rate falls from 1.7 to 1.07 and $x\coth x$ rises to 1.5, and with $\gamma_w=0.1$ they are 1.04 and 1.95, so the reactor is no longer well mixed.

Third, ion bombardment often assists the removal of surface oxide. If ions limit the rate, it responds less to the atom density, as in the saturated case. At the present $n_e$ and 3--4~eV the Bohm flux of O$_2^+$ is at most about $6\times10^{18}$~m$^{-2}$s$^{-1}$, a third of the removal flux $NR=1.9\times10^{19}$~m$^{-2}$s$^{-1}$, so an ion-limited process would reach the model rate only with three or more Ru atoms removed per ion. The model also leaves out any change of $n_e$ with loading and any oxide that stays on the surface. A pressure controller that adjusts $S$ as film is opened would break the comparison at fixed $S$. The remaining computed values are in the numerical output.

\section*{Computed results}
\begin{verbatim}
INPUTS
Ru lattice a, c = 0.271, 0.428 nm
O atoms per Ru atom = 4
gas temperature = 400 K
reactor volume = 0.010 m^3, height = 0.10 m
pumping speed = 0.30 m^3/s, wall area = 0.50 m^2
wafer radius = 150 mm
O2 feed = 200 sccm
electron density = 3.0e+15 m^-3
dissociation coefficient = 1.0e-15 m^3/s
etch probability = 0.020, film recombination = 0.010
mask, wall recombination = 0.002, 0.002
INTERMEDIATE VALUES
Ru atom density = 7.347e+28 m^-3
mean O speed = 727.6 m/s, quarter = 181.9 m/s
wafer area = 706.9 cm^2
O2 feed = 8.956e+19 molecules/s
O2 density = 2.985e+20 m^-3
O2 pressure = 12.37 mTorr
dissociation conductance D = 0.030 m^3/s
O supply F = 1.791e+19 atoms/s
L0 = 0.5076 m^3/s, L(full wafer) = 0.8676 m^3/s
O density, closed and open = 3.529e+19, 2.065e+19 m^-3
relaxation time, full wafer = 11.53 ms
RESULTS: open %, rate nm/min, inverse rate min/nm
0 %: 26.21 nm/min, 0.03816 min/nm
25 %: 22.26 nm/min, 0.04492 min/nm
50 %: 19.35 nm/min, 0.05169 min/nm
75 %: 17.11 nm/min, 0.05845 min/nm
100 %: 15.33 nm/min, 0.06522 min/nm
intercept = 0.03816 min/nm
slope = 3.8284e-05 min/(nm cm^2)
slope = 2.2970e+10 s/m^3
slope if etching is sole wafer loss = 1.6407e+10 s/m^3
half-rate area = 996.7 cm^2
rate ratio, nearly closed to open = 1.709
O used in etching, full wafer = 29.6 %
NEGLECTED EFFECTS
feed depletion: open rate -6.03 %
feed depletion: slope +7.14 %
O-O2 cross section = 3.0e-19 m^2 (rough)
free path = 11.2 mm, D_O = 2.71 m^2/s
vertical diffusion: x = 0.422, factor = 1.0586
vertical diffusion: open rate -2.54 %
half-open disc: centre rate = 18.74 nm/min
half-open disc: edge rate = 19.38 nm/min
disc centre vs mixed -3.12 %
absorption correction: open rate +0.82 %
assumed saturation density = 1.0e+20 m^-3
saturation: open rate -13.30 %
saturation: midpoint inverse -0.52 %
product split if k_diss is equal = 9.1 %
\end{verbatim}
